# Spin-orbit scaling and k-point sampling of magnetocrystalline anisotropy: test program

```python
# Magnetocrystalline anisotropy of H = H0(k) - (Delta/2) m.sigma + xi L.S in a canonical d band.
# Under test: uniaxial anisotropy ~ xi^2/W (form sin^2 theta), cubic ~ xi^4/W^3 (form
# K1*(mx2 my2+my2 mz2+mz2 mx2)); k-mesh error ~ exp(-kappa n), kappa set by pi kB T / velocity.
# Symbols: xi spin-orbit constant, W bandwidth, Delta exchange splitting, beta hopping unit,
# m magnetisation direction, Omega grand potential per atom, mu chemical potential,
# n mesh index (spacing 2 pi/(n a), 4 n^3 points in the fcc zone). Energies in eV, k in 2 pi/a.
import numpy as np
from scipy import constants as C
from scipy.optimize import brentq
from scipy.special import expit
from scipy.integrate import quad

kB = C.k / C.e
beta, Delta, xi0, alat, ca0 = 0.1, 1.5, 0.060, 0.35e-9, 1.1
fills = np.arange(6.0, 9.01, 0.5)
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
def offd(i, j):
    q = np.zeros((3, 3)); q[i, j] = q[j, i] = 2 ** -0.5; return q
Q = [offd(0, 1), offd(1, 2), offd(2, 0), np.diag([1., -1, 0]) / 2 ** .5, np.diag([-1., -1, 2]) / 6 ** .5]
L = np.array([[[np.trace(a @ (l @ b - b @ l)) for b in Q] for a in Q] for l in -1j * eps])
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I5 = np.eye(5)
LS = 0.5 * sum(np.kron(sig[i], L[i]) for i in range(3))
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2]) and np.allclose(L.real, 0)
assert np.allclose(sum(l @ l for l in L), 6 * I5)
assert abs(np.abs(np.linalg.eigvalsh(LS)).max() - 1.5) < 1e-12
unit = lambda v: np.array(v, float) / np.linalg.norm(v)
def hop(nv):  # projectors on |m_l| = 0, 1, 2 about the bond
    A = np.einsum('i,iab->ab', nv, L); M = (A @ A).real
    return beta * (-6 * (M - I5) @ (M - 4 * I5) / 4 + 4 * M @ (4 * I5 - M) / 3 - M @ (M - I5) / 12)
l_, m_, n_ = unit([1, 2, 3])  # Slater-Koster table entry xy,xy
assert abs(hop(unit([1, 2, 3]))[0, 0] / beta - (-18 * l_**2 * m_**2
           + 4 * (l_**2 + m_**2 - 4 * l_**2 * m_**2) - (n_**2 + l_**2 * m_**2))) < 1e-12
R = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)
def hops(ca=1.0, mono=False):
    t = []
    for r in R:
        v = r * [1, 1, ca]; d = np.linalg.norm(v)
        t.append(hop(v / d) * (2 ** .5 / d) ** 5 * (0.0 if mono and r[2] != 0 else 1.0))
    return np.array(t)
H0 = lambda k, t: np.einsum('kb,bij->kij', 2 * np.cos(np.pi * k @ R.T), t)
dH0 = lambda k, t: np.einsum('kb,bij->kij', -np.sin(np.pi * k @ R.T) * R[:, 0], t)  # d/d(kx a)
grid3 = lambda x, y, z: np.stack(np.meshgrid(x, y, z, indexing='ij'), -1).reshape(-1, 3)
def full_mesh(n, nz):
    v = lambda p: np.arange(-2 * p + 1, 2 * p, 2) / (2 * p)
    k = grid3(v(n), v(n), v(nz)); return k, np.full(len(k), 1 / len(k))
def reduced_mesh(n, cubic):
    o = 2 * np.arange(n) + 1; g = grid3(o, o, o); s = g.sum(1)
    w = np.where(s < 3 * n, 2, np.where(s == 3 * n, 1, 0))
    if cubic:
        x, y, z = g.T
        w = w * ((x >= y) & (y >= z)) * np.where(x == z, 1, np.where((x == y) | (y == z), 3, 6))
    assert w.sum() == n ** 3
    return g[w > 0] / (2 * n), w[w > 0] / n ** 3
def ham(h0, xi, m):
    H = np.zeros((len(h0), 10, 10), complex); H[:, :5, :5] = h0; H[:, 5:, 5:] = h0
    return H + xi * LS - 0.5 * Delta * np.kron(np.einsum('i,iab->ab', m, sig), I5)
spec = lambda h0, xi, m: np.linalg.eigvalsh(ham(h0, xi, m))
om_k = lambda E, mu, T: -kB * T * np.logaddexp(0, (mu - E) / (kB * T)).sum(-1)
count = lambda E, w, mu, T: np.mean(expit((mu - E) / (kB * T)).sum(-1) @ w)
find_mu = lambda E, w, N, T: brentq(lambda u: count(E, w, u, T) - N, -9, 9, xtol=1e-13)
def lindhard(h0, w, mu, T):  # returns A (coefficient of m m) and the isotropic spin-flip trace
    e, U = np.linalg.eigh(h0); Lk = np.einsum('kpa,ipq,kqb->ikab', U, L, U, optimize=True)
    P = np.einsum('ikab,jkba->ijkab', Lk, Lk).real
    def F(s1, s2):
        a = (e - s1 * Delta / 2)[:, :, None]; b = (e - s2 * Delta / 2)[:, None, :]; d = a - b
        f = lambda x: expit((mu - x) / (kB * T)); fm = f((a + b) / 2); small = np.abs(d) < 1e-6
        return np.where(small, fm * (1 - fm) / (kB * T), -(f(a) - f(b)) / np.where(small, 1, d))
    ch = lambda G: np.einsum('ijkab,kab,k->ij', P, G, w)
    flip = ch(F(1, -1) + F(-1, 1))
    return ch(F(1, 1) + F(-1, -1)) - flip, np.trace(flip)
def parts(h0, w, m, mu, T, x):  # even and odd parts in xi at x and 2x
    o = {s: om_k(spec(h0, s * x, m), mu, T) @ w for s in (1, -1, 2, -2)}
    return np.array([o[1] + o[-1], o[2] + o[-2], o[1] - o[-1], o[2] - o[-2]]) / 2
rich = lambda p, x, q: (4 * p[0] / x**q - p[1] / (2 * x)**q) / 3
ex, ey, ez = np.eye(3); d111, d110 = unit([1, 1, 1]), unit([1, 1, 0])
gen = np.array([np.sin(.7) * np.cos(.4), np.sin(.7) * np.sin(.4), np.cos(.7)])
print(f"beta = {beta} eV, Delta = {Delta} eV, xi = {xi0*1e3:.0f} meV, a = {alat*1e9} nm, c/a = {ca0}")
print("pi kB T at 300, 600, 1200 K:", " ".join(f"{np.pi*kB*T*1e3:.1f}" for T in (300, 600, 1200)), "meV")
print(f"1.5 xi = {1.5*xi0*1e3:.1f} meV")

# ---- order-by-order tests on a small full mesh (n = 4), T = 600 K, filling 7.5
Tt = 600.; kf, wf = full_mesh(4, 4); tc, tt, tm = hops(), hops(ca0), hops(mono=True)
ht = H0(kf, tt); E0 = spec(ht, 0, ez); mu = find_mu(E0, wf, 7.5, Tt); O0 = om_k(E0, mu, Tt) @ wf
A, B = lindhard(ht, wf, mu, Tt); c2 = []
for m in (ez, ex, gen):
    p = parts(ht, wf, m, mu, Tt, 0.004); p[:2] -= O0; c2.append(rich(p, 0.004, 2))
    assert abs(c2[-1] / (-(m @ A @ m + B) / 8) - 1) < 1e-3
podd = np.log2(p[3] / p[2]); assert abs(podd - 3) < 0.1  # no first-order term
ku_f = -(A[0, 0] - A[2, 2]) / 8; assert abs((c2[1] - c2[0]) / ku_f - 1) < 5e-3
assert abs((c2[2] - c2[0]) / (c2[1] - c2[0]) - np.sin(.7)**2) < 1e-2
print(f"test tetragonal Ku/xi^2: exact {c2[1]-c2[0]:.5f}, Lindhard {ku_f:.5f} 1/eV; odd exponent {podd:.3f}")
Ez, Ex = spec(ht, .03, ez), spec(ht, .03, ex); m1 = find_mu(Ez, wf, 7.5, Tt); m2 = find_mu(Ex, wf, 7.5, Tt)
corr = (om_k(Ex, m2, Tt) - om_k(Ex, m1, Tt)) @ wf + (m2 - m1) * 7.5
dN = count(Ex, wf, m1, Tt) - 7.5; D = (count(Ex, wf, m1 + 1e-4, Tt) - count(Ex, wf, m1 - 1e-4, Tt)) / 2e-4
assert abs(corr / (dN**2 / (2 * D)) - 1) < 0.05
print(f"test xi=30 meV dF-dOmega: {corr*1e6:.4f}, dN^2/2D {dN**2/(2*D)*1e6:.4f} ueV")
hc = H0(kf, tc); mu = find_mu(spec(hc, 0, ez), wf, 7.5, Tt); A, B = lindhard(hc, wf, mu, Tt)
assert np.abs(A - A[0, 0] * np.eye(3)).max() < 1e-8 * abs(B)
st = [lindhard(H0(kf, hops(1 + s)), wf, mu, Tt)[0] for s in (1e-4, 2e-4)]
rs = (st[1][0, 0] - st[1][2, 2]) / (st[0][0, 0] - st[0][2, 2]); assert abs(rs - 2) < 0.02
print(f"test Ku ratio for doubled small strain: {rs:.4f}")
pz = parts(hc, wf, ez, mu, Tt, 0.008)
dp = [parts(hc, wf, m, mu, Tt, 0.008) - pz for m in (d111, d110, gen)]
c4 = [rich(q, 0.008, 4) for q in dp]; g2 = gen**2; sgen = g2[0]*g2[1] + g2[1]*g2[2] + g2[2]*g2[0]
pe, po = np.log2(dp[0][1] / dp[0][0]), np.log2(dp[0][3] / dp[0][2])
assert abs(pe - 4) < 0.15 and abs(po - 5) < 0.2
assert abs(4 * c4[1] / (3 * c4[0]) - 1) < 1e-2 and abs(c4[2] / sgen / (3 * c4[0]) - 1) < 1e-2
def fourth(m):
    e, U = np.linalg.eigh(ham(hc, 0, m)); V = U.conj().transpose(0, 2, 1) @ LS @ U; s = 0
    for j in range(80):
        G = (1 / (1j * (2 * j + 1) * np.pi * kB * Tt + mu - e))[:, :, None] * V; G2 = G @ G
        s += np.einsum('kij,kji->k', G2, G2).real @ wf
    return kB * Tt / 2 * s
mats = fourth(d111) - fourth(ez); assert abs(mats / c4[0] - 1) < 1e-2
print(f"test cubic exponents: even {pe:.3f}, odd {po:.3f}")
print(f"test K1/xi^4 from 111, 110, generic m: {3*c4[0]:.4f} {4*c4[1]:.4f} {c4[2]/sgen:.4f} 1/eV^3")
print(f"test K1/xi^4 from Matsubara fourth order: {3*mats:.4f} 1/eV^3")
sk = [np.std(om_k(spec(hc, x, d111), mu, Tt) - om_k(spec(hc, x, ez), mu, Tt)) for x in (.002, .004)]
ps = np.log2(sk[1] / sk[0]); assert abs(ps - 2) < 0.15
kb, wb = full_mesh(4, 5); hb = H0(kb, tc); Ab = lindhard(hb, wb, mu, Tt)[0]
cb = rich(parts(hb, wb, d111, mu, Tt, .004) - parts(hb, wb, ez, mu, Tt, .004), .004, 2)
cbf = -(d111 @ Ab @ d111 - Ab[2, 2]) / 8; assert abs(cb / cbf - 1) < 1e-2 and abs(cb) > 1e-5
print(f"test k-resolved spread exponent {ps:.3f}")
print(f"test 4x4x5 mesh spurious dE/xi^2: exact {cb:.5f}, Lindhard {cbf:.5f} 1/eV")
star = [ex, ey, ez] + [unit(v) for v in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1])]
def cubic_spec(n, xi):
    k, w = reduced_mesh(n, True); h = H0(k, tc); return np.array([spec(h, xi, m) for m in star]), w
def cubic_dE(Ew, mu, T):
    o = om_k(Ew[0], mu, T); return (o[3:].mean(0) - o[:3].mean(0)) @ Ew[1]
dfull = (om_k(spec(hc, xi0, d111), mu, Tt) - om_k(spec(hc, xi0, ez), mu, Tt)) @ wf
assert abs(cubic_dE(cubic_spec(4, xi0), mu, Tt) - dfull) < 1e-12

# ---- chain: mesh error against quadrature
t1, kT1 = 1.0, 0.05; kap1 = np.arcsinh(np.pi * kT1 / (2 * t1))
f1 = lambda k: -kT1 * np.logaddexp(0, 2 * t1 * np.cos(k) / kT1)
ref1 = quad(f1, 0, np.pi, points=[np.pi / 2], epsabs=1e-12, epsrel=1e-12, limit=500)[0] / np.pi
for N in (80, 160):
    err = f1(2 * np.pi * np.arange(N) / N).mean() - ref1; law = 4 * kT1 * np.exp(-kap1 * N) / N
    assert abs(err / law - 1) < 3e-3
    print(f"chain t={t1} eV kT={kT1} eV kappa={kap1:.4f} N={N}: error {err:.4e}, law {law:.4e} eV")

# ---- bandwidths, velocities, analytic strip
x = np.linspace(0, 1, 17); kg = grid3(x, x, x); width = lambda t: np.ptp(np.linalg.eigvalsh(H0(kg, t)))
W, Wt, Wm = width(tc), width(tt), width(tm)
dk = np.array([1e-5, 0, 0])
assert np.abs((H0(kf + dk, tc) - H0(kf - dk, tc)) / (4e-5 * np.pi) - dH0(kf, tc)).max() < 1e-6
uop = np.abs(np.linalg.eigvalsh(dH0(kg, tc))).max()
kbound = lambda T: 2 * np.arcsinh(np.pi * kB * T / (2 * uop))
kc = grid3(x[::2], x[::2], x[::2]) + 1j * np.array([kbound(600.) / (2 * np.pi), 0, 0])
assert np.abs(np.linalg.eigvals(H0(kc, tc)).imag).max() <= np.pi * kB * 600 * (1 + 1e-9)
print(f"W fcc {W:.3f}, strained {Wt:.3f}, monolayer {Wm:.3f} eV; u = max|dH/d(kx a)| = {uop:.3f} eV")
print(f"xi^2/W = {xi0**2/W*1e3:.3f} meV (fcc W), {xi0**2/Wm*1e3:.3f} meV (monolayer W)")
print(f"xi^4/W^3 = {xi0**4/W**3*1e6:.4f} ueV, (xi/W)^2 = {(xi0/W)**2:.3e}")

# ---- worked example
rms = lambda v: float(np.sqrt(np.mean(np.square(v))))
def uniax(k, w, t, T):
    h = H0(k, t); a, b = spec(h, xi0, ez), spec(h, xi0, ex); out = []
    for N in fills:
        u = find_mu(a, w, N, T); out.append((om_k(b, u, T) - om_k(a, u, T)) @ w)
    return np.array(out)
o = (2 * np.arange(80) + 1) / 160; km = grid3(o, o, [0.0])
Km = uniax(km, np.full(len(km), 1 / len(km)), tm, 600.)
Kt, Kt12 = uniax(*reduced_mesh(24, False), tt, 600.), uniax(*reduced_mesh(12, False), tt, 600.)
ns, Ts = [8, 12, 16, 20, 24, 28, 32, 48], (300., 600., 1200.)
S = {n: cubic_spec(n, xi0) for n in ns}
mus = {T: [find_mu(S[24][0][:3], S[24][1], N, T) for N in fills] for T in Ts}
dE = {T: {n: np.array([cubic_dE(S[n], u, T) for u in mus[T]]) for n in ns} for T in Ts}
print("filling | Ku mono (meV), Ku strained (meV) 600 K | E111-E001 (ueV) 600 K, 300 K")
for i, N in enumerate(fills):
    print(f"{N:.1f} | {Km[i]*1e3:+.3f} {Kt[i]*1e3:+.3f} | {dE[600.][48][i]*1e6:+.3f} {dE[300.][48][i]*1e6:+.3f}")
rc = {T: rms(dE[T][48]) for T in Ts}
print(f"rms Ku mono {rms(Km)*1e3:.3f} meV/atom = {rms(Km)*C.e/(alat**2/2)*1e3:.3f} mJ/m^2, c2 = {rms(Km)*Wm/xi0**2:.3f}")
print(f"rms Ku strained {rms(Kt)*1e3:.3f} meV/atom = {rms(Kt)*C.e*4/(ca0*alat**3):.3e} J/m^3, c2 = {rms(Kt)*Wt/xi0**2:.3f}")
for T in Ts:
    K1 = 3 * rc[T]
    print(f"{T:.0f} K rms dE {rc[T]*1e6:.3f} ueV, K1~3dE {K1*1e6:.3f} ueV = {K1*C.e*4/alat**3:.2e} J/m^3, "
          f"c4 {K1*W**3/xi0**4:.1f}, W_eff {(xi0**4/K1)**(1/3):.2f} eV")
assert 2e-5 < rms(Km) < 5e-3 and 1e-8 < rc[600.] < 1e-4 and rc[600.] < 0.2 * rms(Km)
assert 3 * rc[300.] > xi0**4 / W**3
Sh = cubic_spec(28, xi0 / 2)
pl = {T: np.log2(rms(dE[T][28]) / rms([cubic_dE(Sh, u, T) for u in mus[T]])) for T in (300., 600.)}
assert 3 < pl[600.] < 5
print(f"local exponent of rms dE, xi 30->60 meV: {pl[600.]:.2f} (600 K), {pl[300.]:.2f} (300 K)")
er = {T: np.array([rms(dE[T][n] - dE[T][48]) for n in ns[:-1]]) for T in Ts}
print("n, Nk=4n^3, rms mesh error / rms dE at 300, 600, 1200 K (reference n = 48)")
for i, n in enumerate(ns[:-1]):
    print(f"{n} {4*n**3} " + " ".join(f"{er[T][i]/rc[T]:.2e}" for T in Ts))
print(f"strained uniaxial, n=12 against n=24, 600 K: relative rms error {rms(Kt12-Kt)/rms(Kt):.2e}")
fit = {T: np.polyfit(ns[1:-1], np.log(er[T][1:]), 1) for T in Ts}
for T in (600., 1200.):
    # a power-of-n prefactor can lower the apparent rate over n = 12..32, hence the factor 0.6
    assert -fit[T][0] > 0.6 * kbound(T)
rr = fit[1200.][0] / fit[600.][0]; assert 1.3 < rr < 3.0
print("decay rate per n, fitted:", " ".join(f"{-fit[T][0]:.3f}" for T in Ts), "at 300, 600, 1200 K")
print("decay rate per n, bound: ", " ".join(f"{kbound(T):.3f}" for T in Ts), f"; ratio 1200/600 fitted {rr:.2f}")
A6, k6 = np.exp(fit[600.][1]), -fit[600.][0]; n6 = np.log(A6 / (0.1 * rc[600.])) / k6
print(f"600 K fit prefactor A = {A6*1e6:.2f} ueV, target 10% = {0.1*rc[600.]*1e6:.4f} ueV")
for T in (600., 300., 100.):
    print(f"10% mesh, n scaled as 1/T, {T:.0f} K: n = {n6*600/T:.0f}, Nk = {4*(n6*600/T)**3:.1e}")
k, w = reduced_mesh(16, False); e, U = np.linalg.eigh(H0(k, tc))
vx = np.einsum('kpa,kpq,kqa->ka', U, dH0(k, tc), U); num = den = 0
for u in mus[600.]:
    for s in (1, -1):
        f = expit((u - e + s * Delta / 2) / (kB * 600)); g = f * (1 - f) * w[:, None]
        num += (g * vx**2).sum(); den += g.sum()
vF = np.sqrt(num / den); assert vF < uop
print(f"rms Fermi-level hbar vx/a = {vF:.3f} eV, vx = {vF*C.e*alat/C.hbar:.2e} m/s")
for name, v in (("rms vx", vF), ("bound u", uop)):
    nx = 2 * np.pi * v / xi0; print(f"resolve xi with {name}: n = {nx:.0f}, Nk = {4*nx**3:.1e}")
var = []
for u in mus[600.]:
    o = om_k(S[32][0], u, 600.); var.append(((o[3:, None] - o[None, :3])**2).mean((0, 1)) @ S[32][1])
sg = np.sqrt(np.mean(var)); assert sg > 10 * rc[600.]
print(f"k-resolved spread sigma = {sg*1e3:.3f} meV, sigma/rms dE = {sg/rc[600.]:.0f} (600 K)")
print(f"random sampling for 10%: Nk = {(sg/(0.1*rc[600.]))**2:.1e}")
print("all assertions hold")
```

Running it gives:

```
beta = 0.1 eV, Delta = 1.5 eV, xi = 60 meV, a = 0.35 nm, c/a = 1.1
pi kB T at 300, 600, 1200 K: 81.2 162.4 324.9 meV
1.5 xi = 90.0 meV
test tetragonal Ku/xi^2: exact -0.06867, Lindhard -0.06867 1/eV; odd exponent 3.000
test xi=30 meV dF-dOmega: 0.0501, dN^2/2D 0.0501 ueV
test Ku ratio for doubled small strain: 1.9924
test cubic exponents: even 3.994, odd 5.075
test K1/xi^4 from 111, 110, generic m: -0.4101 -0.4101 -0.4101 1/eV^3
test K1/xi^4 from Matsubara fourth order: -0.4101 1/eV^3
test k-resolved spread exponent 1.999
test 4x4x5 mesh spurious dE/xi^2: exact 0.00795, Lindhard 0.00795 1/eV
chain t=1.0 eV kT=0.05 eV kappa=0.0785 N=80: error 4.7032e-06, law 4.6988e-06 eV
chain t=1.0 eV kT=0.05 eV kappa=0.0785 N=160: error 4.4157e-09, law 4.4157e-09 eV
W fcc 5.250, strained 4.617, monolayer 3.800 eV; u = max|dH/d(kx a)| = 1.250 eV
xi^2/W = 0.686 meV (fcc W), 0.947 meV (monolayer W)
xi^4/W^3 = 0.0896 ueV, (xi/W)^2 = 1.306e-04
filling | Ku mono (meV), Ku strained (meV) 600 K | E111-E001 (ueV) 600 K, 300 K
6.0 | -0.016 +0.161 | +1.006 +3.629
6.5 | -0.158 -0.480 | +1.676 +1.723
7.0 | -0.673 -0.418 | +0.050 +0.088
7.5 | -0.762 -0.108 | -0.398 -0.818
8.0 | +0.111 +0.169 | -0.127 -0.142
8.5 | +0.440 +0.032 | +0.028 +0.035
9.0 | -0.053 -0.055 | +0.008 +0.003
rms Ku mono 0.426 meV/atom = 1.114 mJ/m^2, c2 = 0.449
rms Ku strained 0.261 meV/atom = 3.541e+06 J/m^3, c2 = 0.334
300 K rms dE 1.551 ueV, K1~3dE 4.653 ueV = 6.95e+04 J/m^3, c4 52.0, W_eff 1.41 eV
600 K rms dE 0.756 ueV, K1~3dE 2.268 ueV = 3.39e+04 J/m^3, c4 25.3, W_eff 1.79 eV
1200 K rms dE 0.451 ueV, K1~3dE 1.352 ueV = 2.02e+04 J/m^3, c4 15.1, W_eff 2.12 eV
local exponent of rms dE, xi 30->60 meV: 3.84 (600 K), 3.51 (300 K)
n, Nk=4n^3, rms mesh error / rms dE at 300, 600, 1200 K (reference n = 48)
8 2048 9.37e-01 8.42e-01 2.71e-01
12 6912 4.71e-01 1.53e-01 4.39e-02
16 16384 3.10e-01 7.22e-02 2.14e-02
20 32000 1.19e-01 4.92e-02 4.60e-03
24 55296 1.13e-01 3.65e-02 2.38e-03
28 87808 1.00e-01 1.82e-02 9.16e-04
32 131072 5.67e-02 8.56e-03 1.27e-04
strained uniaxial, n=12 against n=24, 600 K: relative rms error 2.05e-02
decay rate per n, fitted: 0.100 0.135 0.281 at 300, 600, 1200 K
decay rate per n, bound:  0.065 0.130 0.259 ; ratio 1200/600 fitted 2.09
600 K fit prefactor A = 0.56 ueV, target 10% = 0.0756 ueV
10% mesh, n scaled as 1/T, 600 K: n = 15, Nk = 1.3e+04
10% mesh, n scaled as 1/T, 300 K: n = 30, Nk = 1.0e+05
10% mesh, n scaled as 1/T, 100 K: n = 89, Nk = 2.8e+06
rms Fermi-level hbar vx/a = 0.280 eV, vx = 1.49e+05 m/s
resolve xi with rms vx: n = 29, Nk = 1.0e+05
resolve xi with bound u: n = 131, Nk = 9.0e+06
k-resolved spread sigma = 0.882 meV, sigma/rms dE = 1167 (600 K)
random sampling for 10%: Nk = 1.4e+08
all assertions hold
```
